# Excess resistance of an ideal top contact on a film

**Q:** Suppose the metal-film interface has zero resistivity. The transmission-line model then gives zero contact resistance. What is left to calculate?

**A:** The turning of the current. For a film of resistivity $\rho$ and thickness $h$, with sheet resistance $R_s=\rho/h$ and specific contact resistivity $\rho_c$, the one-dimensional model gives a long contact of width $W$ the resistance $R_sL_T/W$, with $L_T=\sqrt{\rho_c/R_s}$. This vanishes with $\rho_c$. But the model assigns one potential to the whole thickness at each position, so it charges nothing for bringing current from the bottom of the film up to the metal.

Let the film occupy $0<y<h$. A perfect conductor at $V=0$ covers its top surface for $x<0$, and every other surface is insulating. The film is ohmic, uniform and isotropic, and nothing varies across $W$. A current $I$ arrives from large positive $x$. For now the contact is infinitely long.

**Q:** How do you separate a contact resistance from the resistance of the film? The current lines near the edge belong to both.

**A:** By the potential far away. Steady current and Ohm's law give $\nabla^2V=0$. Since current flows towards negative $x$, $V$ rises with $x$, and its mean slope over the thickness is $\rho I/(Wh)=R_sI/W$. I therefore write

$$V=\frac{R_sI}{W}\,\Phi ,$$

where $\Phi$ is a length. For $x>0$ both surfaces are insulating, so

$$\Phi=x+\ell+\sum_{m\ge1}a_m\cos\frac{m\pi y}{h}\,e^{-m\pi x/h}.$$

The sum dies out within a few $h/\pi$. What remains is the potential of a one-dimensional film longer by $\ell$. The excess resistance is $R_s\ell/W$, with film length measured from the contact edge.

**Q:** The top surface changes from equipotential to insulator at one point. How do you solve for $\ell$ without a series?

**A:** Put $z=x+iy$ and $\zeta=e^{\pi z/h}$. The argument of $\zeta$ is $\pi y/h$, so the strip becomes the upper half-plane:

- the bottom, $y=0$, becomes $\zeta>0$;
- the contact, $y=h$ and $x<0$, becomes $-1<\zeta<0$;
- the free top, $y=h$ and $x>0$, becomes $\zeta<-1$;
- the far film becomes $\zeta\to\infty$.

A conformal map preserves Laplace's equation and both types of boundary condition. We now need a potential that vanishes on one segment, with the rest of the real axis insulating. Take

$$\Phi+i\Psi=\frac h\pi\,w,\qquad \cosh w=2\zeta+1 .$$

With $w=p+iq$,

$$2\zeta+1=\cosh p\cos q+i\sinh p\sin q .$$

The half-strip $p>0$, $0<q<\pi$ covers the upper half-plane once. On the contact $2\zeta+1$ lies between $-1$ and $1$, so $p=0$ and $\Phi=0$. On the bottom $2\zeta+1>1$, so $q=0$. On the free top $2\zeta+1<-1$, so $q=\pi$. Thus $\Psi$ is constant on each insulating surface, and no current crosses it.

**Q:** That satisfies the boundary conditions. Is the current normalized correctly, and could another solution give another $\ell$?

**A:** The Cauchy-Riemann relation $\partial_x\Phi=\partial_y\Psi$ gives

$$\int_0^h\partial_x\Phi\,dy=\Psi(h)-\Psi(0)=h ,$$

so the mean slope is one, as required.

For uniqueness, let $D$ be the difference of two solutions with the same current and finite dissipation near the edge. Green's identity turns $\int|\nabla D|^2\,dx\,dy$ into a boundary integral of $D\,\partial_nD$. It vanishes on the contact because $D=0$, and on the insulators because $\partial_nD=0$. Far to the right $D$ tends to a constant and carries no net current; deep under the contact it decays. Hence $\nabla D=0$, and $D=0$ because it vanishes on the contact.

**Q:** Then what is the length?

**A:** Use $\operatorname{arccosh}u=\ln(u+\sqrt{u^2-1})$ with $u=2\zeta+1$. Here $u^2-1=4\zeta(\zeta+1)$, so for large $\zeta$ the argument of the logarithm tends to $2u\simeq4\zeta$. Therefore

$$w\to\ln(4\zeta)=2\ln2+\frac{\pi z}{h},\qquad
\Phi\to x+\frac{2\ln2}{\pi}h .$$

Comparison with the definition gives

$$\boxed{\ell=\frac{2\ln2}{\pi}\,h\approx0.4413\,h},\qquad
R_{\rm ex}=\frac{R_s\ell}{W}=\frac{2\ln2}{\pi}\frac{\rho}{W}.$$

The thickness cancels from the resistance: a thicker film has a longer turning region but a proportionally lower sheet resistance.

A resistor network tests this without the map. With a contact $3h$ long, grid spacings $h/40$ and $h/80$, and the leading grid error extrapolated away, it gives $0.44130h$, against $0.44127h$ from the formula.

**Q:** Where does the current enter? If it crowds into the edge, does the dissipation diverge?

**A:** Differentiate the potential. From $\cosh w=2\zeta+1$,

$$\frac{dw}{d\zeta}=\frac{2}{\sinh w}=\frac1{\sqrt{\zeta(\zeta+1)}},\qquad
\frac{d\zeta}{dz}=\frac{\pi\zeta}{h},$$

so $|d(\Phi+i\Psi)/dz|=\sqrt{|\zeta/(\zeta+1)|}$. At distance $s$ inside the contact edge, $\zeta=-e^{-\pi s/h}$. The current density there, relative to its value $J_0$ in the far film, is

$$\frac{J}{J_0}=\frac1{\sqrt{e^{\pi s/h}-1}} .$$

Near the edge this grows as $\sqrt{h/(\pi s)}$. The power density then varies as $1/r$ with distance $r$ from the edge, and the area element $r\,dr\,d\theta$ makes the total finite.

For the fraction $f$ collected within $s$, set $t=\sqrt{e^{\pi s'/h}-1}$, so $ds'=(2h/\pi)\,t\,dt/(1+t^2)$:

$$f(s)=\frac1h\int_0^s\frac{ds'}{\sqrt{e^{\pi s'/h}-1}}
=\frac2\pi\arctan\sqrt{e^{\pi s/h}-1}
=\frac2\pi\arccos e^{-\pi s/2h}.$$

It tends to one, as it must. Half the current enters within $s=(\ln2/\pi)h=0.2206h$, which is $\ell/2$; ninety per cent enters within $1.181h$.

**Q:** Real contacts end. How long is "long"?

**A:** If a contact occupies $\alpha<\zeta<\beta$ on the real axis, the linear change $u=(2\zeta-\alpha-\beta)/(\beta-\alpha)$ moves it to $(-1,1)$. The same solution applies, and far away $w\to\ln[4\zeta/(\beta-\alpha)]$.

First let the film continue beyond a contact of length $L$. Put $\epsilon=e^{-\pi L/h}$. The contact occupies $(-1,-\epsilon)$, of length $1-\epsilon$, so

$$\ell_{\rm cont}=\frac h\pi\left[2\ln2-\ln(1-\epsilon)\right].$$

Now let the film end at an insulating wall at $x=-L$. The half-strip is opened by $\zeta'=\cosh[\pi(z+L)/h]$. The contact lies between $-\cosh(\pi L/h)$ and $-1$, a length

$$\cosh\frac{\pi L}{h}-1=2\sinh^2\frac{\pi L}{2h}
=\tfrac12e^{\pi L/h}(1-\epsilon)^2 .$$

Far away $\zeta'\to\tfrac12e^{\pi(z+L)/h}$, so four times $\zeta'$ divided by this length is $4e^{\pi z/h}/(1-\epsilon)^2$. Hence

$$\ell_{\rm end}=\frac h\pi\left[2\ln2-2\ln(1-\epsilon)\right].$$

At $L=h$ the lengths are $0.4553h$ and $0.4694h$, about 3% and 6% above the long-contact value. "Long" therefore means $e^{-\pi L/h}\ll1$, and for a zero-resistivity interface a few thicknesses suffice. With finite $\rho_c$ the contact must also be long compared with $L_T$: at $\rho_c=10\rho h$, a contact $3h$ long with the film ending there gives a length about 37% above the long-contact value.

**Q:** A measurement uses two contacts. Can I simply add $2\ell$ to the gap?

**A:** Yes, once the gap $d$ exceeds about one thickness. For two long facing contacts, put $m=e^{-\pi d/h}$. They occupy $-1<\zeta<0$ and $\zeta<-1/m$. The map

$$\frac{dv}{d\zeta}=\frac1{\sqrt{\zeta(1+\zeta)(1+m\zeta)}}$$

turns direction by $90^\circ$ at each finite branch point, so the half-plane becomes a rectangle with the contacts on opposite sides. With $t=-\zeta=\sin^2\theta$, the contact side is

$$\int_0^1\!\frac{dt}{\sqrt{t(1-t)(1-mt)}}
=2\int_0^{\pi/2}\!\frac{d\theta}{\sqrt{1-m\sin^2\theta}}=2K(m).$$

The gap side is the integral of $1/\sqrt{t(t-1)(1-mt)}$ from $1$ to $1/m$. Put $t=1/\Delta$ with $\Delta=1-(1-m)\sin^2\theta$. Then

$$t-1=\frac{(1-m)\sin^2\theta}{\Delta},\quad
1-mt=\frac{(1-m)\cos^2\theta}{\Delta},\quad
dt=\frac{2(1-m)\sin\theta\cos\theta}{\Delta^2}d\theta .$$

The integrand becomes $2\,d\theta/\sqrt\Delta$, and the side is $2K(1-m)$. A rectangle's resistance is set by length over width, and conformal maps preserve it:

$$\frac{RW}{\rho}=\frac{K(1-m)}{K(m)} .$$

For small $m$, with $\Lambda=\tfrac12\ln(16/m)$, the standard expansions are $K(m)\simeq\frac\pi2(1+\frac m4)$ and $K(1-m)\simeq\Lambda+\frac m4(\Lambda-1)$. To first order in $m$ the terms in $m\Lambda$ cancel:

$$\frac{RW}{\rho}\simeq\frac2\pi\left(\Lambda-\frac m4\right)
=\frac dh+\frac{4\ln2}{\pi}-\frac{m}{2\pi}.$$

The constant is $2\ell/h$. At $d=h$ the full expression lies only 0.0070 below the straight line.

**Q:** No interface has zero resistivity. Does your length simply add to $L_T$?

**A:** No. Set $h=1$ for this step and define $\lambda=\rho_c/(\rho h)$. Upward current into the metal obeys $-V_y/\rho=V/\rho_c$, so under the contact $\Phi+\lambda\Phi_y=0$ at $y=1$. The modes there are $b_n\cos(k_ny)e^{k_nx}$ with

$$k_n\tan k_n=\frac1\lambda .$$

At $x=0$ they must join the film expansion in both value and slope. Let $p_m=m\pi$. Because $\sin(k\pm p_m)=(-1)^m\sin k$,

$$\int_0^1\cos ky\cos p_my\,dy=(-1)^m\frac{k\sin k}{k^2-p_m^2}.$$

Write $B_n=b_nk_n\sin k_n$. For $m\ge1$, projection of value and slope gives

$$(-1)^m\sum_n\frac{B_n}{k_n^2-p_m^2}=\frac{a_m}2,\qquad
(-1)^m\sum_n\frac{k_nB_n}{k_n^2-p_m^2}=-\frac{p_ma_m}2 .$$

Multiply the first by $p_m$ and add: $\sum_nB_n/(k_n-p_m)=0$. For $m=0$, the slope gives $\sum_nB_n/k_n=1$ and the value gives $\sum_nB_n/k_n^2=\ell$. All these statements concern one function,

$$F(\omega)=\sum_n\frac{B_n}{k_n-\omega},\qquad
F(p_m)=0,\quad F(0)=1,\quad F'(0)=\ell .$$

Its poles and required zeros suggest

$$F(\omega)=\frac1{1-\omega/k_1}\prod_{m\ge1}\frac{1-\omega/p_m}{1-\omega/k_{m+1}} .$$

**Q:** Suggest is not prove. You could multiply by an entire function.

**A:** The edge condition removes it. At $\lambda=0$ the potential varies as $r^{1/2}$ near the edge, which makes $b_n$ fall as $n^{-3/2}$ and $B_n$ as $n^{-1/2}$; for $\lambda>0$ the edge is smoother. So $F\to0$ away from its poles. The product falls as $\omega^{-1/2}$ for $\lambda=0$ and as $\omega^{-1}$ for $\lambda>0$. The entire ratio of $F$ to the product therefore grows more slowly than $|\omega|$, so it is constant, and $F(0)=1$ makes it one. Taking the logarithmic derivative at zero and restoring $h$,

$$\frac{\ell}{h}=\frac1{k_1}+\sum_{m\ge1}\left(\frac1{k_{m+1}}-\frac1{m\pi}\right).$$

At $\lambda=0$, $k_n=(n-\tfrac12)\pi$, and the sum becomes

$$\frac2\pi\left(1-\frac12+\frac13-\frac14+\cdots\right)=\frac{2\ln2}\pi ,$$

a second derivation of the result. For $\lambda\gg1$, $k_1\simeq\lambda^{-1/2}$ and the remaining sum is small, so $\ell\simeq\sqrt\lambda\,h=L_T$: the one-dimensional model returns. At $\lambda=1$ the series gives $1.1297h$ (the network gives $1.1298h$), against $L_T=h$ and $L_T+0.4413h=1.4413h$. The two lengths do not add.

**Q:** Does this matter in a material such as SiC?

**A:** Take an n-type 4H-SiC layer on an isolating p-type layer, with rough typical material values: $8\times10^{16}$ free electrons per cm³ from $10^{17}$ donors per cm³, and lateral mobility 600 cm²/Vs. Then $\rho=1/(en\mu)=0.130$ Ω cm. With $h=10$ µm, $R_s=130$ Ω per square. For contacts 100 µm long and wide,

$$\ell=0.4413\times10\ \text{µm}=4.41\ \text{µm},\qquad
R_{\rm ex}=130\times\frac{4.413}{100}=5.74\ \Omega .$$

With zero interface resistivity, the two-contact formula gives 37.5, 63.5, 89.5 and 115.5 Ω for gaps of 20, 40, 60 and 80 µm. A straight-line fit has intercept 11.5 Ω, or 4.41 µm per contact. The one-dimensional reading, $\rho_c=R_s\ell^2$, then reports $2.53\times10^{-5}$ Ω cm² for an interface that has none. In general this apparent value is $(2\ln2/\pi)^2\rho h$.

Now assume a real $\rho_c=10^{-6}$ Ω cm², so $\lambda=0.0077$. The length becomes 4.58 µm, although $L_T$ is only 0.88 µm. The apparent contact resistivity is $2.72\times10^{-5}$ Ω cm², 27 times the value put in.

**Q:** Which assumption would a real device break first?

**A:** For these numbers, probably the flat, uniform film under the metal. So low a $\rho_c$ is more natural on a heavily doped surface than directly on this layer. Treating a 0.5 µm deep n⁺ implant, confined under the contact, as perfect metal lowers $\ell$ by 17% in the network calculation. Lowering resistivity anywhere cannot raise the total resistance, so an implant of finite resistivity that stops at the metal edge gives a reduction between zero and that figure. The change is large for a depth of only $0.05h$. The bound does not cover an implant that extends past the metal edge: one ten times as conductive as the film lowers $\ell$ by about 14% when confined, 18% when it extends 0.2 µm, and 32% when it extends 1 µm.

Anisotropy comes next. If the principal axes lie along and across the film, $\ell$ depends on the ratio of the two resistivities $\rho_x$ and $\rho_y$.

**Q:** In which direction? Easier vertical flow should shorten the excess length.

**A:** It does. The equation is $\Phi_{xx}/\rho_x+\Phi_{yy}/\rho_y=0$. The rescaling $y'=y\sqrt{\rho_y/\rho_x}$ restores Laplace's equation and changes the thickness to $h\sqrt{\rho_y/\rho_x}$, so

$$\ell=\frac{2\ln2}\pi h\sqrt{\frac{\rho_y}{\rho_x}} .$$

A vertical mobility 1.2 times the lateral one, a rough value for 4H-SiC, lowers $\ell$ by 8.7%. The interface assumed above raises it by 3.7%. Each change is taken alone.

The other corrections estimated here are at most about 5%. Junction depletion of 0.18 µm, with all 2.9 V placed in the n-layer, thins the film by 1.8%; $\ell$ falls in proportion, but $R_{\rm ex}$ stays fixed. Surface depletion at 1 V is 0.11 µm deep. Modelled as an abrupt step of full depth at the edge of an ideal contact, it narrows the film just where the current crowds, and raises $\ell$ by about 4% and $R_{\rm ex}$ by about 5%, as much as the interface does. With the interface assumed above the changes are about 3% and 4%, and they are smaller if the depletion begins away from the edge. Metal of 0.030 Ω per square, carrying the full current along the whole contact, adds 0.023 µm of equivalent film. At 1 mA the ideal solution gives a field of 83 V/cm at $\lambda h=0.077$ µm from the edge, the distance inside which the interface softens the singularity. This is far below the roughly $10^4$ V/cm at which ohmic transport in SiC becomes doubtful. The ideal field keeps rising as $s^{-1/2}$, but it would reach $10^4$ V/cm only about 0.005 nm from the edge; with the interface it is about 200 V/cm at 2 nm.

At 500 K, with mobility assumed to scale as $T^{-2.2}$, full donor ionization and the same $\rho_c$, $\rho$ rises to 0.320 Ω cm. The length barely moves, to 4.49 µm, while the resistance rises from about 6 to 14 Ω.

At fixed $\rho$ and $\rho_c$, thinning the layer from 10 µm to 1 µm raises $\lambda$ tenfold, and the interface then takes a larger share of $\ell$. The geometric length can be neglected when $\rho_c\gg\rho h$; the zero-interface result applies in the opposite regime. If the film is wider than the contact, current also spreads sideways, and this two-dimensional result no longer suffices.

## Computed values

```
excess length / h, formula: 0.44127; network: 0.44130
current share within 0.5 h, formula: 0.6986; network: 0.6987
distance collecting 50 % of current / h: 0.2206
distance collecting 90 % of current / h: 1.1810
L = 0.5 h, film ends, excess / h: 0.5896; network: 0.5896
L = 0.5 h, film continues, excess / h: 0.5155; network: 0.5154
L = h, film ends / continues, excess / h: 0.4694 / 0.4553
gap 0.5 h, R W / rho: 1.3463; network: 1.3463
gap h, exact minus straight-line R W / rho: -0.00700
vertical conductivity doubled, excess / h: 0.3120; network: 0.3120
interface ratio 0.2: excess / h 0.6652; network 0.6652; 1D 0.4472
interface ratio 1.0: excess / h 1.1297; network 1.1298; 1D 1.0000
interface ratio 400: excess / h 20.0082; 1D 20.0000
--- SiC example, rough typical inputs ---
thickness, width, contact length: 10, 100, 100 um
donors, free electrons: 1.0e+17, 8.0e+16 cm^-3
lateral mobility: 600 cm2/Vs
film resistivity: 0.1300 ohm cm; sheet: 130.0 ohm/square
excess length: 4.413 um
excess resistance per contact: 5.738 ohm
50 % collection distance: 2.206 um
gap 20 um: total resistance 37.478 ohm
gap 40 um: total resistance 63.488 ohm
gap 60 um: total resistance 89.495 ohm
gap 80 um: total resistance 115.501 ohm
fit: sheet 130.0 ohm/square; intercept 11.472 ohm
fit: excess length per contact 4.411 um
apparent contact resistivity at zero interface: 2.530e-05 ohm cm2
--- effects left out of the ideal result ---
assumed real contact resistivity: 1.0e-06 ohm cm2; interface ratio 0.00769
excess length with it: 4.576 um (+3.7 %)
1D transfer length for it: 0.877 um
apparent contact resistivity with it: 2.723e-05 ohm cm2
vertical/lateral mobility 1.2: excess length -8.7 %
0.5 um n+ implant as perfect metal: excess length -17 %
junction depletion at 2.9 V: 0.179 um
surface depletion at 1.0 V: 0.105 um
metal sheet 0.030 ohm/square, probe at far end: adds 0.0231 um of film
finite contact length, film ends: relative change 3.3e-14
field at 1 mA: far 13.0 V/cm; 0.077 um from edge 83.2 V/cm
500 K: mobility 195 cm2/Vs; resistivity 0.320 ohm cm
500 K, same interface: excess length 4.488 um; resistance 14.36 ohm
300 K, same interface: resistance 5.95 ohm
```
